# Designing a pair-level Hahn echo calculation for phosphorus donors in silicon

For a phosphorus donor in natural silicon, with 0.35 T along [001], the pair-level calculation below gives a Hahn-echo time $T_2\approx0.55$ ms. Here $T_2$ is the total time $2\tau$ at which the echo, averaged over random placements of $^{29}$Si, has fallen to $1/e$. For one placement,

$$L(2\tau)=\prod_{i<j}\left[1-\frac{4D_{ij}^2X_{ij}^2}{(D_{ij}^2+X_{ij}^2)^2}\sin^4\frac{\sqrt{D_{ij}^2+X_{ij}^2}\,\tau}{4}\right].\tag{1}$$

$D_{ij}$ is the secular dipolar coupling of two nuclei and $X_{ij}=A_i-A_j$ the difference of their hyperfine couplings, all in rad/s. Equation (1) is a second-order cluster-correlation expansion (CCE-2), not the exact many-nucleus echo. The nuclei that matter lie several nanometres from the donor, so the bath radius must be chosen with care.

## A static bath gives no decay

The simplest scheme gives each nucleus a fixed orientation. Dividing Hamiltonians by $\hbar$, the donor electron then sees $S_z\sum_iA_iI_{iz}$, a static frequency shift. The $\pi$ pulse reverses the phase it produces, and the echo is perfect at every $\tau$. The decay must come from nuclear motion.

At high field I keep the terms that conserve the electron and total nuclear Zeeman energies. In the rotating frame, the nuclei evolve under

$$H_\pm=H_D\pm V,\qquad V=\tfrac12\sum_iA_iI_{iz},$$

$$H_D=\sum_{i<j}D_{ij}\left[I_{iz}I_{jz}-\tfrac14(I_i^+I_j^-+I_i^-I_j^+)\right],$$

$$D_{ij}=\frac{\mu_0\gamma_n^2\hbar}{4\pi r_{ij}^3}(1-3\cos^2\theta_{ij}),$$

where the upper sign belongs to electron spin up and $\theta_{ij}$ is the angle between the pair axis and the field.

With ideal pulses, the two electron branches carry the nuclei through

$$U_a=e^{-iH_-\tau}e^{-iH_+\tau},\qquad U_b=e^{-iH_+\tau}e^{-iH_-\tau}.$$

The nuclei start unpolarized, so the normalized echo is $L=\mathrm{Tr}(U_b^\dagger U_a)/d$, with $d$ the dimension of the nuclear space. At 4 K the ratio of nuclear Zeeman energy to $k_BT$ is $3.6\times10^{-5}$, which supports this initial state.

The exact trace is out of reach: a bath of 7000 spins has $d=2^{7000}$. The expansion instead writes the echo as a product of cluster factors, each divided by the factors of its subclusters. For one nucleus $H_+$ and $H_-$ commute, so its factor is 1. Stopping at pairs leaves a product of two-nucleus echoes.

## The echo of one pair

The states $\uparrow\uparrow$ and $\downarrow\downarrow$ cannot flip-flop, and each contributes an echo of 1. In the space $(\uparrow\downarrow,\downarrow\uparrow)$, $I_{1z}I_{2z}$ is the constant $-1/4$ and can be dropped. The flip term has matrix element $-D/4$, and the hyperfine term is $\pm(A_1-A_2)/4$ on the diagonal. Hence

$$H_\pm=-\frac D4\sigma_x\pm\frac X4\sigma_z=\omega\,\mathbf n_\pm\cdot\boldsymbol\sigma,
\qquad \omega=\frac{\sqrt{D^2+X^2}}4.$$

Write $c=\cos\omega\tau$ and $s=\sin\omega\tau$. Each period is $c-is\,\mathbf n_\pm\cdot\boldsymbol\sigma$. Using $(\mathbf p\cdot\boldsymbol\sigma)(\mathbf q\cdot\boldsymbol\sigma)=\mathbf p\cdot\mathbf q+i(\mathbf p\times\mathbf q)\cdot\boldsymbol\sigma$,

$$U_a=P-i(\mathbf Q+\mathbf W)\cdot\boldsymbol\sigma,\qquad
U_b=P-i(\mathbf Q-\mathbf W)\cdot\boldsymbol\sigma,$$

with

$$P=c^2-s^2\mathbf n_+\cdot\mathbf n_-,\quad
\mathbf Q=cs(\mathbf n_++\mathbf n_-),\quad
\mathbf W=s^2\,\mathbf n_-\times\mathbf n_+.$$

Only the cross product changes sign when the order is reversed. Since $\mathbf Q\perp\mathbf W$, unitarity gives $P^2+Q^2+W^2=1$, and

$$\tfrac12\mathrm{Tr}(U_b^\dagger U_a)=P^2+(\mathbf Q-\mathbf W)\cdot(\mathbf Q+\mathbf W)
=P^2+Q^2-W^2=1-2W^2.$$

The components of $\mathbf n_\pm$ give $|\mathbf n_-\times\mathbf n_+|=2|DX|/(D^2+X^2)$, so

$$1-2W^2=1-\frac{8D^2X^2}{(D^2+X^2)^2}\sin^4\omega\tau.$$

Averaging with the two inert states halves the loss and gives the bracket in (1).

If $D=0$ nothing flips. If $X=0$ flips occur but the electron cannot sense them. Both limits give $L=1$.

The secular step can be examined with one electron and two nuclei, keeping the full contact and dipolar interactions. For $A=900$ and 600 rad/s, separation $(3,1,1)a/4$, with $a$ the lattice constant, and 0.35 T along [001], numerical diagonalization gives echoes 0.957, 0.577 and 0.055 at $\tau=5$, 10 and 16 ms. The pair formula differs by at most $2\times10^{-7}$.

## What a product of pairs leaves out

At short times the many-nucleus secular echo can be found without the cluster truncation. Unitarity gives

$$1-L=\frac1{2d}\mathrm{Tr}\left[(U_a-U_b)^\dagger(U_a-U_b)\right]$$

for real $L$, and expanding the exponentials gives

$$U_a-U_b=-\tau^2[H_-,H_+]+O(\tau^3)=-2\tau^2[H_D,V]+O(\tau^3).$$

From $[I^+,I_z]=-I^+$ and $[I^-,I_z]=I^-$,

$$[H_D,V]=\sum_{i<j}\frac{D_{ij}X_{ij}}8(I_i^+I_j^--I_i^-I_j^+).$$

Operators of different pairs flip different spins, so the trace of their product vanishes. For one pair, the normalized trace of the squared modulus of the bracket is $1/2$. Therefore

$$1-L=\frac12\,4\tau^4\sum_{i<j}\frac{D_{ij}^2X_{ij}^2}{64}\,\frac12
=\frac{\tau^4}{64}\sum_{i<j}D_{ij}^2X_{ij}^2+O(\tau^5).\tag{2}$$

Equation (1) has the same leading term, since $\sin^4\omega\tau\to(\omega\tau)^4$. Larger clusters enter at higher order.

To sample that correction, take six nuclei at $(0,0,0)$, $(2,2,0)$, $(5,1,1)$, $(2,-2,4)$, $(-3,1,5)$ and $(0,4,4)$, in units of $a/4$, with couplings $0$, $3.1$, $1.2$, $5.3$, $2.2$ and $4.4$ in $10^3$ rad/s. At $\tau=0.25$ ms their exact secular loss is $1.9810\times10^{-4}$, against $1.9818\times10^{-4}$ from CCE-2. With all hyperfine couplings ten times smaller, the losses are $2.0364\times10^{-6}$ and $2.0372\times10^{-6}$. The error of CCE-2 is 0.04% of the exact loss in both cases. This is a sample, not a bound for the whole bath.

## The hyperfine map

The scheme needs $A_i$ at every lattice site. For a spherical spin density $f(r)$ with moment $m$ along $z$, the bound current is $\nabla f\times m\hat z$. Biot and Savart's law gives the field at the centre,

$$B_z=\frac{\mu_0m}{4\pi}\int_0^\infty(-f')\,dr\int\sin^2\theta\,d\Omega
=\frac{\mu_0m}{4\pi}f(0)\frac{8\pi}3=\frac23\mu_0mf(0).$$

The electron moment is $-\gamma_e\hbar\mathbf S$ and the nuclear energy is $-\gamma_n\hbar\mathbf I\cdot\mathbf B$, so

$$A_i=\tfrac23\mu_0\gamma_e\gamma_n\hbar|\Psi(\mathbf R_i)|^2.$$

The ground state combines six conduction valleys with equal amplitudes $1/\sqrt6$. Opposite valleys add to twice a cosine. With a common Bloch density factor $\eta$ at the nuclei, the prefactor is $4\eta/6$:

$$|\Psi|^2=\frac{2\eta}3\left[F_x\cos k_0X+F_y\cos k_0Y+F_z\cos k_0Z\right]^2.$$

Here $(X,Y,Z)$ is the site position relative to the donor. Each envelope is an anisotropic exponential, for instance

$$F_x=\frac{\exp\{-[X^2/b^2+(Y^2+Z^2)/a_\perp^2]^{1/2}\}}{\sqrt{\pi a_\perp^2b}}.$$

The inputs are rough typical values: $a=0.543$ nm, $k_0=0.85(2\pi/a)$, $\eta=186$, $\gamma_n=-5.32\times10^7$ rad/s/T and a $^{29}$Si fraction of 0.047. Effective-mass lengths of 2.5 and 1.44 nm are multiplied by $\sqrt{29/45}$, because the binding energy is about 45 meV rather than the effective-mass 29 meV. This gives $a_\perp=2.01$ nm and $b=1.16$ nm.

## Why the closest nuclei are the wrong bath

It is tempting to keep the nuclei most strongly coupled to the electron. With a bath of radius 4 nm, however, the echo at 0.5 ms is still 0.967. Near the donor most pairs have $|X|\gg|D|$, and the loss of such a pair becomes

$$1-L_{ij}\approx\frac{4D^2}{X^2}\sin^4\frac{X\tau}4
=\frac{D^2\tau^2}4\frac{\sin^4u}{u^2},\qquad u=\frac{|X|\tau}4.\tag{3}$$

A large gradient detunes the flip-flop and freezes the pair. A small one lets it flip unseen. The worst case follows from differentiating $\sin^4u/u^2$: $\tan u=2u$, or $u=1.166$. For fixed $D$ with $|D|\ll|X|$, the most harmful gradient is therefore

$$|X|\approx4.66/\tau.$$

At $\tau=0.25$ ms this is $1.86\times10^4$ rad/s. In one computed configuration the most damaging pair has $D=527$ rad/s and $|X|=1.862\times10^4$ rad/s. Its members are 0.384 nm apart, and the outer one is 5.5 nm from the donor. Equation (3) gives

$$\frac{(527\times2.5\times10^{-4})^2}{4}\times0.525=0.0023,$$

in agreement with the computed factor 0.9977. Even the worst pair removes only 0.2% of the echo; the decay is the product of many small losses.

The same argument gives the shape of the decay. Suppose an isotropic envelope makes typical gradients fall as $|X|=X_0e^{-r/\ell}$. With nuclear density $\rho$ and $q$ half the mean sum of $D^2$ per nucleus, (3) gives

$$-\ln L\approx\int4\pi r^2\rho\,q\,\frac{\tau^2}4\frac{\sin^4u}{u^2}\,dr.$$

Since $dr=\ell\,du/u$ in magnitude, the integrand in $u$ is $r^2\sin^4u/u^3$, concentrated near $u\sim1$. The slowly varying $r^2$ can be taken at $r_*=\ell\ln(X_0\tau/4)$:

$$-\ln L\propto\tau^2r_*^2,\qquad
\frac{d\ln(-\ln L)}{d\ln\tau}=2+\frac{2\ell}{r_*}.\tag{4}$$

The density is the square of the envelope, so $\ell$ lies between $b/2=0.58$ and $a_\perp/2=1.0$ nm. With $r_*\approx6$ nm, (4) predicts an exponent of 2.2 to 2.3. The full calculation gives 2.32 at $T_2$. The exponent 4 of equation (2) needs $u\ll1$ for all contributing pairs, a condition already broken here.

## Choosing the three numerical limits

The algorithm follows:

1. Generate the diamond lattice around the donor and compute $A_i$ at each site.
2. Occupy sites at random with probability 0.047, inside bath radius $R$.
3. Find all pairs closer than $r_c$ with a spatial tree.
4. Evaluate the factors in (1) and multiply them at each time.
5. Average the echoes, not their logarithms or individual decay times, over $N$ configurations.
6. Find $T_2$ by interpolating $\ln(-\ln L)$ against $\ln(2\tau)$.

To isolate each cutoff, both scans use the same 12 configurations. First, $r_c=1.6$ nm is held fixed:

| $R$ (nm) | Echo at 0.5 ms | $T_2$ (ms) |
|---|---|---|
| 5 | 0.871 | above 1.5 |
| 6 | 0.693 | 0.949 |
| 7 | 0.522 | 0.621 |
| 8 | 0.457 | 0.557 |
| 9 | 0.445 | 0.548 |
| 10 | 0.443 | 0.546 |

Most of the loss at 0.5 ms comes from pairs whose outer member lies between 5 and 8 nm. Farther out, the gradient is too weak. Equation (4) also shows that the active shell moves outward logarithmically with time, so a radius adequate here need not suffice for a longer echo.

Next, $R=10$ nm is held fixed:

| $r_c$ (nm) | Echo at 0.5 ms | $T_2$ (ms) |
|---|---|---|
| 0.4 | 0.721 | 0.815 |
| 0.6 | 0.498 | 0.584 |
| 0.8 | 0.471 | 0.565 |
| 1.2 | 0.448 | 0.549 |
| 1.6 | 0.443 | 0.546 |

Keeping just the closest pairs overestimates $T_2$ by half. The tail is slow because $D^2\propto r^{-6}$ while the number of partners grows as $r^2dr$. If the distribution of $X$ changes little with separation, the omitted part of $-\ln L$ is proportional to $r_c^{-3}$. The last two rows differ in $-\ln L$ by 0.0103, so the part beyond 1.6 nm is

$$0.0103\,\frac{1.6^{-3}}{1.2^{-3}-1.6^{-3}}\approx0.0075.$$

That is 0.9% of $-\ln L$ at 0.5 ms. Dividing by 2.3 gives a further 0.4% reduction of $T_2$.

The production calculation uses $R=9$ nm and $r_c=1.2$ nm, with on average 7188 nuclei and about 55,800 pairs. On the same 12 configurations, its $T_2$ is 0.8% longer than with $R=10$ nm and $r_c=1.6$ nm. For increasing $N$,

| $N$ | $T_2$ (ms) | Standard error (ms) |
|---|---|---|
| 5 | 0.548 | 0.005 |
| 20 | 0.552 | 0.002 |
| 80 | 0.553 | 0.001 |

The errors come from resampling the configurations with replacement. Individual donors differ little: the 10th and 90th percentiles of their $T_2$ are 0.538 and 0.566 ms. At $N=80$ the statistical error is 0.2%, smaller than the truncation error. More configurations would refine the wrong digit; a longer pair cutoff is the better use of effort. Correcting for both truncation estimates moves 0.553 ms to about 0.547 ms.

These are numerical errors only, and the rough material inputs matter more. With $\eta=159$ instead of 186, $T_2$ is about 2% longer. With the envelope lengths left at 2.5 and 1.44 nm, it is about 16% shorter. As a prediction for real silicon, the second digit of 0.55 ms is therefore uncertain.

The production echo is 0.911 at 0.2 ms, 0.453 at 0.5 ms and 0.021 at 1 ms.

## A second field direction

For a field along [001], every nearest-neighbour bond has $\cos^2\theta=1/3$, so $D=0$. Along [111], one bond has $\cos^2\theta=1$ and $D=-4592$ rad/s. The other three have $\cos^2\theta=1/9$, hence $D=1531$ rad/s.

With 16 identical configurations and the production cutoffs, turning the field from [001] to [111] reduces $T_2$ from 0.551 to 0.226 ms. Omitting nearest-neighbour pairs in the [111] calculation restores it to 0.502 ms. These pairs cause most of the difference in this model. The [111] time depends more on the sample of placements: six other configurations give 0.215 ms, so it is best read as about 0.22 ms.

A cutoff tested for one field direction should be tested again for another. Here, raising the limits to $R=11.5$ nm and $r_c=2.2$ nm changes the [111] time by less than 0.2%.

## Neglected effects and real donors

**Electron-mediated flips.** Two nuclei with equal coupling $A$ can exchange spin through a virtual electron flip, with matrix element $\pm m$, $m=A^2/(4\omega_e)$, where $\omega_e$ is the electron Zeeman frequency. For $A=2\times10^6$ rad/s, $m=16$ rad/s. If this acts alone, $H_-=-H_+$ and $U_a=U_b=1$. A full three-spin calculation, with the two $A$ values 30 rad/s apart and no dipolar coupling, gives a flip probability of 0.50 after 50 ms but an echo of 1.000. With dipolar coupling present, $m$ changes the rotation rates, so cancellation is no longer complete. Including $m=A_iA_j/(4\omega_e)$ for the pairs within 1.2 nm nevertheless changes the [001] $T_2$ by less than 0.1%.

**Anisotropic hyperfine coupling.** A term $BS_zI_x$ tilts the two nuclear precession axes relative to each other by about $B/\omega_n$, where $\omega_n$ is the nuclear Zeeman frequency. The rotation algebra above then gives a time-averaged loss $B^2/(2\omega_n^2)$ when the two precession phases average independently. Treating the electron as a point dipole gives a summed mean loss of 0.037, of which 0.0002 comes from beyond 1 nm. The larger figure is a rough size, since a point dipole is a poor description near the donor. The same dipole also has a part proportional to $S_zI_z$, which adds to $A_i$. Including it changes the [001] $T_2$ by less than 0.1%.

**Other donors.** A $\pi$ pulse flips resonant donors together, so their coupling $C(1-3\cos^2\theta)S_{1z}S_{2z}/r^3$, with $C=\mu_0\gamma_e^2\hbar/4\pi$, is not refocused. For random donors of density $n$, a fraction $f$ of them resonant, averaging the phase $C(1-3\cos^2\theta)t/(2r^3)$ over position gives an exponential decay at rate

$$\frac1{T_{\rm ID}}=nf\,\frac C2\,\frac{4\pi}3\,\frac\pi2\,\frac4{3\sqrt3}
=\frac{\pi\mu_0\gamma_e^2\hbar nf}{9\sqrt3}.$$

The factors $\pi/2$ and $4/(3\sqrt3)$ are the radial integral and the angular mean of $|1-3\cos^2\theta|$. For $n=10^{14}$ cm$^{-3}$ and $f=1/2$, $T_{\rm ID}=24$ ms, which shortens the 0.55 ms result by about 1%. At $10^{16}$ cm$^{-3}$ it is 0.24 ms, and the combined decay reaches $1/e$ near 0.21 ms.

Measured echo times in lightly doped natural silicon are, roughly, a few tenths of a millisecond, the range found here. A higher donor density shortens the echo, as just estimated. The model also omits spin-lattice relaxation, pulse errors, strain and field noise, and holds the $^{31}$P spin static. It should not be used where one of these limits the echo.
